# The equilibrium constant for cuprous disproportionation from two standard potentials: a program that tests the result

```python
"""Equilibrium constant of 2 Cu+ = Cu2+ + Cu(s) from two standard potentials.

Result under test: K = exp(F*(E_I0 - E_II_I)/(R*T)), where
  E_II_I = standard reduction potential of Cu2+/Cu+ (V)
  E_I0   = standard reduction potential of Cu+/Cu (V)
K uses activities relative to 1 mol/L and unit activity for copper metal.
The independent road minimizes the Gibbs energy of an ideal dilute mixture
over its composition; that minimization never uses the formula for K.
"""
import numpy as np
from scipy.constants import R, physical_constants
from scipy.optimize import minimize_scalar

F = physical_constants["Faraday constant"][0]
T = 298.15
E_II_I = 0.153
E_I0 = 0.521
V_T = R * T / F  # thermal voltage in V


def equilibrium_by_minimization(c_start, e_upper, e_lower):
    """Return [Cu+], [Cu2+] in mol/L, starting from pure Cu+ at c_start.

    Energies are in units of RT, with copper metal as the zero.
    The -1 in each solute term carries the solvent contribution.
    """
    mu_one = e_lower / V_T
    mu_two = (e_upper + e_lower) / V_T

    def gibbs(log_fraction):
        c_one = c_start * np.exp(log_fraction)
        c_two = (c_start - c_one) / 2
        total = c_one * (mu_one + np.log(c_one) - 1)
        total += c_two * (mu_two + np.log(c_two) - 1)
        return total / c_start

    found = minimize_scalar(gibbs, bounds=(-15.0, -1e-6), method="bounded",
                            options={"xatol": 1e-10, "maxiter": 500})
    assert found.success
    c_one = c_start * np.exp(found.x)
    return c_one, (c_start - c_one) / 2


# Derived formulas
E_cell = E_I0 - E_II_I
delta_G = -F * E_cell
K = np.exp(E_cell / V_T)
E_II_0 = (E_II_I + E_I0) / 2
E_cell_two = E_I0 - E_II_0
c_start = 0.0100
x_formula = (-1 + np.sqrt(1 + 8 * K * c_start)) / (4 * K)

# Minimization locates a flat minimum to about 1e-6 in log concentration,
# so relative tolerances of 1e-4 are ample but still discriminating.
c_one, c_two = equilibrium_by_minimization(c_start, E_II_I, E_I0)
K_min = c_two / c_one**2
assert abs(K_min / K - 1) < 1e-4
assert abs(c_one / x_formula - 1) < 1e-4

# At the minimum all three copper couples must have one common potential.
pot_upper = E_II_I + V_T * np.log(c_two / c_one)
pot_lower = E_I0 + V_T * np.log(c_one)
pot_two_electron = E_II_0 + V_T / 2 * np.log(c_two)
assert abs(pot_upper - pot_lower) < 1e-5
assert abs(pot_two_electron - pot_lower) < 1e-5

# The two-electron cell must reproduce the minimized composition as well.
K_two = np.exp(2 * E_cell_two / V_T)
assert abs(K_min / K_two - 1) < 1e-4

# Half of the cuprous ion should survive at a starting concentration 1/K.
c_half = 1 / K
half_one, half_two = equilibrium_by_minimization(c_half, E_II_I, E_I0)
assert abs(half_one / c_half - 0.5) < 1e-4

# Sensitivity: repeat the minimization with the difference raised by 1 mV.
shift = 0.001
s_one, s_two = equilibrium_by_minimization(c_start, E_II_I, E_I0 + shift)
factor_min = (s_two / s_one**2) / K_min
factor = np.exp(shift / V_T)
assert abs(factor_min / factor - 1) < 1e-4

print(f"Temperature: {T:.2f} K")
print(f"Gas constant R: {R:.5f} J/(mol K)")
print(f"Faraday constant F: {F:.2f} C/mol")
print(f"Thermal voltage RT/F: {V_T:.6f} V")
print(f"E standard Cu2+/Cu+: {E_II_I:.3f} V")
print(f"E standard Cu+/Cu: {E_I0:.3f} V")
print(f"Standard cell voltage, n=1: {E_cell:.3f} V")
print(f"Standard reaction Gibbs energy: {delta_G / 1000:.2f} kJ/mol")
print(f"Same, per reaction event: {-E_cell:.3f} eV")
print(f"ln K: {E_cell / V_T:.3f} (dimensionless)")
print(f"log10 K: {np.log10(K):.3f} (dimensionless)")
print(f"K from formula: {K:.4e} (dimensionless)")
print(f"K from Gibbs minimization: {K_min:.4e} (dimensionless)")
print(f"K of reverse reaction: {1 / K:.3e} (dimensionless)")
print(f"E standard Cu2+/Cu: {E_II_0:.3f} V")
print(f"Standard cell voltage, n=2: {E_cell_two:.3f} V")
print(f"K factor for +1 mV: {factor:.4f} (dimensionless)")
print(f"K for -1 mV: {K / factor:.3e} (dimensionless)")
print(f"K for +1 mV: {K * factor:.3e} (dimensionless)")
print(f"Starting Cu+: {c_start:.4f} mol/L")
print(f"Product 8*K*c0: {8 * K * c_start:.4e} (dimensionless)")
print(f"Final Cu+ from quadratic: {x_formula:.3e} mol/L")
print(f"Final Cu+ from minimization: {c_one:.3e} mol/L")
print(f"Final Cu2+: {c_two:.3e} mol/L")
print(f"Copper metal formed per litre: {c_two:.3e} mol/L")
print(f"Cu+ remaining: {100 * c_one / c_start:.3f} percent")
print(f"Common potential, Cu2+/Cu+: {pot_upper:.4f} V")
print(f"Common potential, Cu+/Cu: {pot_lower:.4f} V")
print(f"Common potential, Cu2+/Cu: {pot_two_electron:.4f} V")
print(f"Starting Cu+ for half survival: {c_half:.3e} mol/L")
print(f"Surviving part there: {100 * half_one / c_half:.2f} percent")
print("tests ok")
```

It prints:

```
Temperature: 298.15 K
Gas constant R: 8.31446 J/(mol K)
Faraday constant F: 96485.33 C/mol
Thermal voltage RT/F: 0.025693 V
E standard Cu2+/Cu+: 0.153 V
E standard Cu+/Cu: 0.521 V
Standard cell voltage, n=1: 0.368 V
Standard reaction Gibbs energy: -35.51 kJ/mol
Same, per reaction event: -0.368 eV
ln K: 14.323 (dimensionless)
log10 K: 6.220 (dimensionless)
K from formula: 1.6615e+06 (dimensionless)
K from Gibbs minimization: 1.6615e+06 (dimensionless)
K of reverse reaction: 6.019e-07 (dimensionless)
E standard Cu2+/Cu: 0.337 V
Standard cell voltage, n=2: 0.184 V
K factor for +1 mV: 1.0397 (dimensionless)
K for -1 mV: 1.598e+06 (dimensionless)
K for +1 mV: 1.727e+06 (dimensionless)
Starting Cu+: 0.0100 mol/L
Product 8*K*c0: 1.3292e+05 (dimensionless)
Final Cu+ from quadratic: 5.471e-05 mol/L
Final Cu+ from minimization: 5.471e-05 mol/L
Final Cu2+: 4.973e-03 mol/L
Copper metal formed per litre: 4.973e-03 mol/L
Cu+ remaining: 0.547 percent
Common potential, Cu2+/Cu+: 0.2689 V
Common potential, Cu+/Cu: 0.2689 V
Common potential, Cu2+/Cu: 0.2689 V
Starting Cu+ for half survival: 6.019e-07 mol/L
Surviving part there: 50.00 percent
tests ok
```
